**Migration barriers under strain from elastic dipole tensors**

The program tests the first-order law ΔE_b = −Σ_ij (P^s − P^m)_ij ε_ij. Here E_b is the migration barrier, ε the homogeneous strain, and P^s and P^m the elastic dipole tensors of the relaxed saddle and initial minimum. It computes the tensors from bond forces in an unstrained model crystal and compares them with finite differences of barriers relaxed again under strain. It asserts agreement for all six strain components and for both the forward and the reverse hop; the largest difference is 2.7 × 10⁻⁸ eV per unit strain. It also asserts that downhill paths from the saddle reach the two minima, that the second-order formula matches second differences of the barrier, and that the film slope changes by less than 10 % between the two largest cells. For 1 % in-plane film strain, the directly relaxed barrier shifts are −56.3 meV through the film and +12.8 meV in the plane. The linear law gives −57.8 and +13.4 meV. The crystal is a spring-and-repulsion model with round parameters, not a calculation of a particular oxide.

## Numerical check

```python
"""
Result under test: the migration barrier of an ion in a crystal cell under a
homogeneous symmetric strain eps changes to first order by
    dE_b = - sum_ij (P_saddle - P_minimum)_ij * eps_ij ,
where P_ij = -dE/d(eps_ij) is the elastic dipole tensor of a relaxed state
(the host crystal is unstressed at eps = 0).
Symbols: X material coordinates, F = 1 + eps, actual positions x = F X.
Model: simple cubic host with springs to first and second neighbours, plus
one interstitial ion with repulsion B exp(-r/rho) to host atoms.
Internal units: nm, eV, atomic mass unit.
"""
import itertools
import numpy as np
from scipy import constants as const

SPACING = 0.26            # nm
SPRING_1 = 250.0          # eV/nm^2, first neighbours
SPRING_2 = 120.0          # eV/nm^2, second neighbours
REPULSION = 250.0         # eV
RANGE = 0.03              # nm
STRONG_FACTOR = 1.4       # stronger repulsion of two special host sites
ION_MASS, HOST_MASS = 16.0, 70.0      # u
FILM_STRAIN = 0.01
TEMPERATURE = 400.0       # K
FIELD = 1.0               # MV/cm
CHARGE = 2.0              # magnitude, elementary charges
EXPANSION = 6e-6          # 1/K, rough linear thermal expansion
HEATING = 100.0           # K
KB = const.k / const.e    # eV/K
GPA = const.e / 1e-27 / 1e9           # GPa per eV/nm^3
IDENTITY = np.eye(3)


class Crystal:
    """Periodic cell of L^3 host atoms and one ion (the last atom)."""

    def __init__(self, L, with_ion=True):
        self.L = L
        self.sites = np.array(list(itertools.product(range(L), repeat=3)))
        self.ion = L**3
        self.count = L**3 + 1
        first = [(1, 0, 0), (0, 1, 0), (0, 0, 1)]
        second = [(1, 1, 0), (1, -1, 0), (1, 0, 1),
                  (1, 0, -1), (0, 1, 1), (0, 1, -1)]
        start, end, shift, stiff, rest = [], [], [], [], []
        for number, site in enumerate(self.sites):
            for vector in first + second:
                target = site + np.array(vector)
                start.append(number)
                end.append(self.index(target))
                shift.append(target - target % L)
                stiff.append(SPRING_1 if vector in first else SPRING_2)
                rest.append(SPACING * np.linalg.norm(vector))
        self.springs = len(start)
        strong = {self.index((-1, 0, 0)), self.index((0, 1, 1))}
        strength = []
        if with_ion:
            for target in itertools.product(range(-3, 5), repeat=3):
                target = np.array(target)
                if np.linalg.norm(target - [0, 0.5, 0.5]) < 2.6:
                    host = self.index(target)
                    start.append(self.ion)
                    end.append(host)
                    shift.append(target - target % L)
                    factor = STRONG_FACTOR if host in strong else 1.0
                    strength.append(REPULSION * factor)
        self.start, self.end = np.array(start), np.array(end)
        self.shift = SPACING * np.array(shift, dtype=float)
        self.stiff, self.rest = np.array(stiff), np.array(rest)
        self.strength = np.array(strength)
        pinned = self.index((L // 2,) * 3)    # removes rigid translations
        free = np.ones((self.count, 3), dtype=bool)
        free[pinned] = False
        self.free = np.flatnonzero(free.ravel())

    def index(self, site):
        x, y, z = (int(c) % self.L for c in site)
        return (x * self.L + y) * self.L + z

    def ideal(self, ion_x):
        ion = np.array([[ion_x, 0.5, 0.5]])
        return SPACING * np.vstack([self.sites, ion])

    def evaluate(self, X, F=IDENTITY, hessian=False):
        """Energy, gradient in X, derivative in F, optional Hessian in X."""
        D = X[self.end] - X[self.start] + self.shift
        d = D @ F.T
        r = np.linalg.norm(d, axis=1)
        n = self.springs
        stretch = r[:n] - self.rest
        repel = self.strength * np.exp(-r[n:] / RANGE)
        energy = 0.5 * np.sum(self.stiff * stretch**2) + np.sum(repel)
        slope = np.concatenate([self.stiff * stretch, -repel / RANGE])
        force = (slope / r)[:, None] * d
        gradient = np.zeros((self.count, 3))
        pull = force @ F
        np.add.at(gradient, self.end, pull)
        np.add.at(gradient, self.start, -pull)
        strain_derivative = force.T @ D
        if not hessian:
            return energy, gradient, strain_derivative
        bend = np.concatenate([self.stiff, repel / RANGE**2])
        unit = d / r[:, None]
        along = unit[:, :, None] * unit[:, None, :]
        block = (bend[:, None, None] * along
                 + (slope / r)[:, None, None] * (IDENTITY - along))
        block = F.T @ block @ F
        H = np.zeros((self.count, self.count, 3, 3))
        np.add.at(H, (self.start, self.start), block)
        np.add.at(H, (self.end, self.end), block)
        np.add.at(H, (self.start, self.end), -block)
        np.add.at(H, (self.end, self.start), -block)
        H = H.transpose(0, 2, 1, 3).reshape(3 * self.count, -1)
        return energy, gradient, strain_derivative, H

    def stationary(self, X, F=IDENTITY):
        """Newton search for the stationary point near X."""
        X = X.copy()
        for _ in range(80):
            energy, gradient, _, H = self.evaluate(X, F, True)
            if np.abs(gradient.ravel()[self.free]).max() < 1e-10:
                break
            step = np.zeros(3 * self.count)
            step[self.free] = -np.linalg.solve(
                H[np.ix_(self.free, self.free)], gradient.ravel()[self.free])
            step *= min(1.0, 0.015 / np.abs(step).max())
            X += step.reshape(-1, 3)
        assert np.abs(gradient).max() < 1e-8
        return X, energy

    def dipole(self, X):
        derivative = self.evaluate(X)[2]
        return -0.5 * (derivative + derivative.T)

    def modes(self, X, F=IDENTITY):
        """Squared angular frequencies (1/s^2) without translations."""
        H = self.evaluate(X, F, True)[3].reshape(self.count, 3, self.count, 3)
        G = np.linalg.inv(F)
        H = np.einsum("ia,minj,jb->manb", G, H, G, optimize=True)
        mass = np.full(self.count, HOST_MASS)
        mass[self.ion] = ION_MASS
        weight = np.repeat(1 / np.sqrt(mass), 3)
        H = H.reshape(3 * self.count, -1) * np.outer(weight, weight)
        values = np.linalg.eigvalsh(0.5 * (H + H.T))
        values = values[np.argsort(np.abs(values))]
        assert abs(values[2]) < 1e-5 * abs(values[3])
        return values[3:] * const.e / 1e-18 / const.atomic_mass


def solve_states(crystal):
    places = {"initial": -0.5, "saddle": 0.0, "final": 0.5}
    return {name: crystal.stationary(crystal.ideal(x))
            for name, x in places.items()}


crystal = Crystal(5)
states = solve_states(crystal)
E0 = {name: value[1] for name, value in states.items()}
P = {name: crystal.dipole(value[0]) for name, value in states.items()}
frequencies = {name: crystal.modes(value[0]) for name, value in states.items()}
for name, negatives in (("initial", 0), ("saddle", 1), ("final", 0)):
    assert np.sum(frequencies[name] < 0) == negatives


def barrier(strain, origin="initial"):
    """Barrier with both states fully relaxed in the strained cell."""
    F = IDENTITY + strain
    top = crystal.stationary(states["saddle"][0], F)[1]
    return top - crystal.stationary(states[origin][0], F)[1]


# Downhill paths from the saddle must end in the two stated minima.
saddle_X = states["saddle"][0]
H = crystal.evaluate(saddle_X, hessian=True)[3]
unstable = np.linalg.eigh(H)[1][:, 0].reshape(-1, 3)
unstable *= np.sign(unstable[crystal.ion, 0])
for name, sign in (("initial", -1), ("final", 1)):
    X = saddle_X + sign * 0.005 * unstable
    for _ in range(2500):
        X = X - 2e-4 * crystal.evaluate(X)[1]
    assert abs(crystal.evaluate(X)[0] - E0[name]) < 1e-6

# Unstrained bond forces against relaxed barriers in strained cells.
dP = P["saddle"] - P["initial"]
dP_reverse = P["saddle"] - P["final"]
worst_slope_error = 0.0
h = 1e-4
for i in range(3):
    for j in range(i, 3):
        direction = np.zeros((3, 3))
        direction[i, j] = direction[j, i] = 1.0
        for origin, tensor in (("initial", dP), ("final", dP_reverse)):
            numeric = (barrier(h * direction, origin)
                       - barrier(-h * direction, origin)) / (2 * h)
            error = abs(numeric + np.sum(tensor * direction))
            worst_slope_error = max(worst_slope_error, error)
assert worst_slope_error < 1e-3

# Elastic constants of the host from its strain energy.
host = Crystal(5, with_ion=False)
perfect = host.ideal(0.0)
volume = (host.L * SPACING)**3


def host_curvature(direction):
    step = 1e-4
    up = host.evaluate(perfect, IDENTITY + step * direction)[0]
    down = host.evaluate(perfect, IDENTITY - step * direction)[0]
    return (up + down) / step**2 / volume


C11 = host_curvature(np.diag([1.0, 0, 0]))
C12 = host_curvature(np.diag([1.0, 1.0, 0])) / 2 - C11
assert abs(C11 - (SPRING_1 + 2 * SPRING_2) / SPACING) < 1e-3 * C11
assert abs(C12 - SPRING_2 / SPACING) < 1e-3 * C11
contraction = 2 * C12 / C11
film_stress = (C11 + C12 - 2 * C12**2 / C11) * FILM_STRAIN * GPA


def curvature(name, direction):
    """Second strain derivative: frozen and relaxed material coordinates."""
    X, step = states[name][0], 1e-5
    up = crystal.evaluate(X, IDENTITY + step * direction)
    down = crystal.evaluate(X, IDENTITY - step * direction)
    frozen = np.sum((up[2] - down[2]) * direction) / (2 * step)
    mixed = ((up[1] - down[1]) / (2 * step)).ravel()[crystal.free]
    H = crystal.evaluate(X, hessian=True)[3]
    H = H[np.ix_(crystal.free, crystal.free)]
    return np.array([frozen, frozen - mixed @ np.linalg.solve(H, mixed)])


def log_prefactor(strain):
    """Logarithm of the harmonic attempt frequency in Hz."""
    F = IDENTITY + strain
    low = crystal.modes(crystal.stationary(states["initial"][0], F)[0], F)
    top = crystal.modes(crystal.stationary(saddle_X, F)[0], F)
    assert np.all(low > 0) and np.sum(top < 0) == 1
    return (0.5 * np.sum(np.log(low)) - 0.5 * np.sum(np.log(top[top > 0]))
            - np.log(2 * np.pi))


E_b = E0["saddle"] - E0["initial"]
directions = {"through film": np.diag([-contraction, 1.0, 1.0]),
              "in plane": np.diag([1.0, 1.0, -contraction])}
film = {}
for name, direction in directions.items():
    slope = -np.sum(dP * direction)
    frozen, second = curvature("saddle", direction) - curvature(
        "initial", direction)
    step = 1e-3
    numeric = (barrier(step * direction) + barrier(-step * direction)
               - 2 * E_b) / step**2
    assert abs(numeric - second) < 0.01 * abs(second) + 0.05
    direct = barrier(FILM_STRAIN * direction) - E_b
    linear = slope * FILM_STRAIN
    quadratic = linear + 0.5 * second * FILM_STRAIN**2
    assert abs(direct - quadratic) < 2e-3
    prefactor = np.exp(log_prefactor(FILM_STRAIN * direction)
                       - log_prefactor(0 * direction))
    film[name] = (slope, frozen, second, linear, quadratic, direct, prefactor)

# Dependence of the dipole difference on the size of the periodic cell.
sizes = {}
for L in (4, 5, 6):
    cell = crystal if L == 5 else Crystal(L)
    found = states if L == 5 else solve_states(cell)
    tensor = cell.dipole(found["saddle"][0]) - cell.dipole(found["initial"][0])
    sizes[L] = (found["saddle"][1] - found["initial"][1],
                -np.sum(tensor * directions["through film"]))
assert abs(sizes[6][1] - sizes[5][1]) < 0.1 * abs(sizes[6][1])

# Sizes of neglected effects.
ion_path = saddle_X[crystal.ion, 0] - states["initial"][0][crystal.ion, 0]
field_work = CHARGE * FIELD * 0.1 * ion_path      # 1 MV/cm = 0.1 V/nm
field_cross = field_work * contraction * FILM_STRAIN
thermal_shift = -np.trace(dP) * EXPANSION * HEATING
unstable_omega = np.sqrt(-frequencies["saddle"].min())
crossover = const.hbar * unstable_omega / (2 * np.pi * const.k)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("host spacing", SPACING, "nm", 2)
print(f"springs 1st, 2nd: {SPRING_1:.0f}, {SPRING_2:.0f} eV/nm^2")
print(f"repulsion B, range: {REPULSION:.0f} eV, {RANGE:.2f} nm")
show("strong-site factor", STRONG_FACTOR, "", 1)
print(f"ion mass, host mass: {ION_MASS:.0f}, {HOST_MASS:.0f} u")
print(f"host atoms in main cell: {crystal.L**3}")
print(f"C11, C12: {C11 * GPA:.1f}, {C12 * GPA:.1f} GPa")
show("forward barrier, no strain", E_b, "eV")
show("reverse barrier, no strain", E0["saddle"] - E0["final"], "eV")
show("ion path to saddle along x", ion_path, "nm")
for label, tensor in (("P initial", P["initial"]), ("P saddle", P["saddle"]),
                      ("P final", P["final"]), ("P saddle-initial", dP)):
    a = tensor
    print(f"{label} xx yy zz: {a[0,0]:.3f} {a[1,1]:.3f} {a[2,2]:.3f} eV")
    print(f"{label} yz xz xy: {a[1,2]:.3f} {a[0,2]:.3f} {a[0,1]:.3f} eV")
print(f"largest slope error, 12 tests: {worst_slope_error:.1e} eV")
show("in-plane film strain", 100 * FILM_STRAIN, "%", 1)
show("normal film strain", -100 * contraction * FILM_STRAIN, "%", 3)
show("in-plane film stress", film_stress, "GPa", 2)
for name, data in film.items():
    slope, frozen, second, linear, quadratic, direct, prefactor = data
    print(f"hop {name}:")
    show("  slope per unit in-plane strain", slope, "eV", 3)
    show("  curvature, frozen coordinates", frozen, "eV", 2)
    show("  curvature, relaxed", second, "eV", 2)
    show("  barrier shift, linear", 1000 * linear, "meV", 2)
    show("  barrier shift, with quadratic", 1000 * quadratic, "meV", 2)
    show("  barrier shift, direct", 1000 * direct, "meV", 2)
    show("  rate factor, linear shift", np.exp(-linear / KB / TEMPERATURE))
    show("  rate factor, direct shift", np.exp(-direct / KB / TEMPERATURE))
    show("  attempt-frequency factor", prefactor)
show("temperature of use", TEMPERATURE, "K", 0)
for L, (height, slope) in sizes.items():
    print(f"cell {L}^3: barrier {height:.4f} eV, film slope {slope:.3f} eV")
print(f"field, charge size: {FIELD:.0f} MV/cm, {CHARGE:.0f} e")
show("field lowering of barrier", 1000 * field_work, "meV", 2)
show("its change by film strain", 1000 * field_cross, "meV", 3)
print(f"expansion, heating: {EXPANSION:.0e} 1/K, {HEATING:.0f} K")
show("barrier shift by free expansion", 1000 * thermal_shift, "meV", 2)
show("tunnelling crossover temperature", crossover, "K", 1)
print("finished without a failed check")
```

Output:

```
host spacing: 0.26 nm
springs 1st, 2nd: 250, 120 eV/nm^2
repulsion B, range: 250 eV, 0.03 nm
strong-site factor: 1.4
ion mass, host mass: 16, 70 u
host atoms in main cell: 125
C11, C12: 301.9, 73.9 GPa
forward barrier, no strain: 0.8526 eV
reverse barrier, no strain: 0.9045 eV
ion path to saddle along x: 0.1297 nm
P initial xx yy zz: 2.700 2.700 2.700 eV
P initial yz xz xy: 0.191 0.191 0.191 eV
P saddle xx yy zz: 0.199 4.980 4.980 eV
P saddle yz xz xy: 0.246 0.010 0.010 eV
P final xx yy zz: 2.589 2.588 2.588 eV
P final yz xz xy: 0.089 -0.089 -0.089 eV
P saddle-initial xx yy zz: -2.501 2.280 2.280 eV
P saddle-initial yz xz xy: 0.055 -0.181 -0.181 eV
largest slope error, 12 tests: 2.7e-08 eV
in-plane film strain: 1.0 %
normal film strain: -0.490 %
in-plane film stress: 3.40 GPa
hop through film:
  slope per unit in-plane strain: -5.785 eV
  curvature, frozen coordinates: 58.12 eV
  curvature, relaxed: 30.89 eV
  barrier shift, linear: -57.85 meV
  barrier shift, with quadratic: -56.30 meV
  barrier shift, direct: -56.32 meV
  rate factor, linear shift: 5.3560
  rate factor, direct shift: 5.1237
  attempt-frequency factor: 0.9799
hop in plane:
  slope per unit in-plane strain: 1.338 eV
  curvature, frozen coordinates: -9.78 eV
  curvature, relaxed: -10.92 eV
  barrier shift, linear: 13.38 meV
  barrier shift, with quadratic: 12.83 meV
  barrier shift, direct: 12.83 meV
  rate factor, linear shift: 0.6784
  rate factor, direct shift: 0.6892
  attempt-frequency factor: 0.9568
temperature of use: 400 K
cell 4^3: barrier 0.8572 eV, film slope -5.834 eV
cell 5^3: barrier 0.8526 eV, film slope -5.785 eV
cell 6^3: barrier 0.8506 eV, film slope -5.763 eV
field, charge size: 1 MV/cm, 2 e
field lowering of barrier: 25.94 meV
its change by film strain: 0.127 meV
expansion, heating: 6e-06 1/K, 100 K
barrier shift by free expansion: -1.24 meV
tunnelling crossover temperature: 47.4 K
finished without a failed check
```
